# Donor 1s states on the two sites of 3C-SiC

## 1. What goes wrong without the result

The conduction band of 3C-SiC has three valleys, so a shallow donor has three 1s states before spin is counted. If one assumes that they always split into a singlet and a doublet, a donor on silicon is given a valley-orbit splitting that it cannot have. Its orbital degeneracy, its thermal occupation and its response to strain are then wrong as well. Counting valleys gives the number of states. Their degeneracies also depend on how the Bloch function at X transforms about the donor site.

The statement to be shown is this. If the lowest conduction Bloch function at X is fully symmetric about carbon, the 1s manifold is $A_1+E$ for a donor on carbon and $T_2$ for a donor on silicon. The condition concerns the SiC bands and does not follow from symmetry. It is settled by calculation in part 4.

## 2. Setting and conventions

Carbon sits at the origin and silicon at $\boldsymbol\tau=\frac a4(1,1,1)$. The donor replaces one atom, and any relaxation keeps the tetrahedral group $T_d$ of the site. Spin is ignored. The donor is shallow, so its 1s states are described to leading order by products of an envelope and a Bloch function.

The valleys lie at $\mathbf k_j=\frac{2\pi}{a}\mathbf e_j$, with $j=x,y,z$. Reciprocal lattice vectors are $\frac{2\pi}{a}$ times integer triples that are all even or all odd. Therefore $2\mathbf k_z$ is one of them, and $\mathbf k_z$ and $-\mathbf k_z$ are the same point. The difference $\mathbf k_x-\mathbf k_y$ has the mixed triple $(1,-1,0)$, so different axes give different valleys. There are three.

The 24 operations of $T_d$ permute the coordinates and change an even number of signs. An operation $g$ about a site $\mathbf s$ acts on a function as
$$(g_{\mathbf s}\psi)(\mathbf r)=\psi\big(\mathbf s+g^{-1}(\mathbf r-\mathbf s)\big).$$
Eight operations keep the $z$ axis and form the group $D_{2d}$. Examples of their action on $(x,y,z)$ are

- $C_2$: $(-x,-y,z)$
- $C_2'$: $(x,-y,-z)$
- $S_4$: $(y,-x,-z)$
- $\sigma_d$: $(y,x,z)$.

There are one $C_2$ and two each of the other three; the identity completes the eight. A nondegenerate Bloch function at $\mathbf k_z$ is multiplied by a number $\chi(g)$ under each of them. Two representations matter here:

| | $1$ | $C_2$ | $2C_2'$ | $2S_4$ | $2\sigma_d$ |
|---|---|---|---|---|---|
| $A_1$ | 1 | 1 | 1 | 1 | 1 |
| $B_2$ | 1 | 1 | −1 | −1 | 1 |

The coordinate $z$ belongs to $B_2$: it changes sign under $C_2'$ and $S_4$ and under no other class.

## 3. Moving the origin from carbon to silicon

Let $\psi(g^{-1}\mathbf r)=\chi_C(g)\psi(\mathbf r)$ about carbon. About silicon the same operation gives
$$\psi\big(\boldsymbol\tau+g^{-1}(\mathbf r-\boldsymbol\tau)\big)
=\psi\big(g^{-1}[\mathbf r-(\boldsymbol\tau-g\boldsymbol\tau)]\big)
=\chi_C(g)\,\psi(\mathbf r-\mathbf t),\qquad \mathbf t=\boldsymbol\tau-g\boldsymbol\tau .$$
The first equality takes $g^{-1}$ outside the bracket, using $\boldsymbol\tau=g^{-1}g\boldsymbol\tau$.

The vector $g\boldsymbol\tau$ has components $\pm a/4$ with an even number of minus signs. Hence $\mathbf t$ is zero or has two components equal to $a/2$. In both cases it is a lattice vector, and Bloch's theorem gives $\psi(\mathbf r-\mathbf t)=e^{-i\mathbf k_z\cdot\mathbf t}\psi(\mathbf r)$. Therefore
$$\chi_{Si}(g)=e^{-i\mathbf k_z\cdot\mathbf t}\,\chi_C(g).$$
If $g$ leaves the sign of $z$ alone, $t_z=0$ and the phase is $+1$. If $g$ reverses $z$, $t_z=a/2$ and the phase is $e^{-i\pi}=-1$. These phases are the characters of $B_2$. Since $B_2\times B_2=A_1$, the change of origin exchanges $A_1$ and $B_2$. This is also why a bare label such as $X_1$ is ambiguous until the origin is named.

The exchange has a visible consequence. A $C_2'$ rotation about silicon leaves the silicon nucleus in place. If $\psi$ is $B_2$ there, then $\psi(\boldsymbol\tau)=-\psi(\boldsymbol\tau)$, so $\psi(\boldsymbol\tau)=0$. The same state, being $A_1$ about carbon, is allowed a nonzero amplitude at the carbon nucleus.

## 4. Which state is lowest at X

The order of the two candidate states was computed in the local density approximation (LDA), with norm-conserving GTH pseudopotentials, plane waves up to 18 hartree, and $a=0.436$ nm. The charge density was sampled at $\Gamma$, the three X points and the four L points.

The lowest conduction state at X has character $+1$ under $C_2'$ about carbon and $-1$ about silicon. For $S_4$ the values are again $+1$ and $-1$; for $C_2$ and $\sigma_d$ they are $+1$ about both sites. The state is thus $A_1$ about carbon and $B_2$ about silicon. Its squared pseudo-amplitude, relative to the crystal average, is 0.30 at carbon and zero to rounding error at silicon. The carbon value is not converged: it falls to 0.03 at a cutoff of 36 hartree and to about 0.003 at 60 hartree. The pseudo-wavefunction nearly vanishes at this point although symmetry does not require it, and its value there says nothing about the true amplitude at the nucleus. The zero at silicon is fixed by symmetry.

The next conduction band at X lies 2.8 eV higher. Lowering the cutoff to 12 hartree changes this separation by 0.05 eV and leaves the $C_2'$ character about carbon at $+1$. The fundamental gap in this calculation, 0.82 eV, is far below the real gap of roughly 2.4 eV. LDA underestimates the gap, and the coarse sampling lowers it further. With the charge density sampled at the special points $\frac{2\pi}{a}(\frac14,\frac14,\frac14)$ and $\frac{2\pi}{a}(\frac34,\frac14,\frac14)$ and their equivalents, and a cutoff of 36 hartree, the gap is 1.29 eV. The separation of the two conduction bands stays at 2.8 eV and the $C_2'$ characters do not change. This shortfall does not bear directly on the symmetry label. To reverse the label, a correction would have to move the two conduction bands at X relative to each other by more than 2.8 eV.

The conduction band is higher at $\Gamma$ by 5.3 eV and at L by 4.2 eV. At 0.9 of the way from $\Gamma$ to X it is 107 meV above X. Sampling the charge density at the special points lowers the first two values by roughly 0.3 and 0.2 eV and changes the third by less than 10 meV. These points support the three-valley picture, though they are not a search of the whole zone.

## 5. From one valley to three donor states

For the $z$ valley the envelope obeys, in atomic units,
$$\left[-\frac{1}{2m_t}(\partial_x^2+\partial_y^2)-\frac{1}{2m_l}\partial_z^2-\frac{1}{\varepsilon r}\right]F_z=E\,F_z ,$$
where $\mathbf r$ is measured from the donor, and $m_t$ and $m_l$ are the transverse and longitudinal masses. Every operation of $D_{2d}$ leaves this operator unchanged. Its ground state is nondegenerate and can be chosen positive. An operation can therefore only multiply it by a sign, and that sign must be $+1$. The product $\varphi_z=F_z\psi_z$ thus has the characters of $\psi_z$ about the donor site.

Let $c_j$ be the rotation about $[111]$ that carries the $z$ axis to axis $j$, with $c_z=1$, and define $\varphi_j=c_j\varphi_z$. Any $g$ in $T_d$ carries $z$ to some axis $j$, so $h=c_j^{-1}g$ keeps the $z$ axis and belongs to $D_{2d}$. Hence
$$g\varphi_z=c_jh\varphi_z=\chi(h)\,\varphi_j .$$
The same argument, applied to $gc_i$, gives the action on $\varphi_i$.

**Donor on carbon.** Here $\chi(h)=1$, so the operations permute the three functions without signs. The sum is invariant:
$$\Phi_{A_1}=\frac{\varphi_x+\varphi_y+\varphi_z}{\sqrt3}.$$
The other two combinations are
$$\Phi_{E,1}=\frac{2\varphi_z-\varphi_x-\varphi_y}{\sqrt6},\qquad \Phi_{E,2}=\frac{\varphi_x-\varphi_y}{\sqrt2}.$$
The prefactors neglect the small overlaps between valleys; the symmetry labels do not depend on them.

**Donor on silicon.** Here $\chi(h)$ is $+1$ or $-1$ according to whether $h$ keeps or reverses $z$. The coordinate function $z$ obeys the same rule. The functions $\varphi_x,\varphi_y,\varphi_z$ therefore transform as $x,y,z$, which is the representation $T_2$.

Characters confirm both results. A valley contributes to the trace only if the operation returns it to itself:

- The identity returns all three, giving 3.
- A threefold rotation returns none, giving 0.
- $C_2$ about $z$ returns all three. It acts as $C_2$ on valley $z$ but as $C_2'$ on valleys $x$ and $y$. The trace is $1+1+1=3$ for $A_1$ and $1-1-1=-1$ for $B_2$.
- $S_4$ about $z$ returns only valley $z$, giving $+1$ for $A_1$ and $-1$ for $B_2$.
- $\sigma_d$ returns one valley, giving $+1$ for both.

In the class order $(1,8C_3,3C_2,6S_4,6\sigma_d)$,
$$A_1:\ (3,0,3,1,1)=(1,1,1,1,1)+(2,-1,2,0,0)=A_1+E,$$
$$B_2:\ (3,0,-1,-1,1)=T_2 .$$

This reduction was also tested without assuming the symmetry of the Bloch functions. They were computed separately at the three X points, with unrelated phases. All 24 operations were applied to the products at 60 random points, and the resulting $3\times3$ matrices were reduced. The lowest conduction band gave $A_1+E$ on carbon and $T_2$ on silicon. The second band gave the reverse, which shows that the condition on the band edge is needed.

## 6. The splitting and its limits

Let $U$ be the part of the donor potential near its nucleus that the screened Coulomb term misses. The screened Coulomb term can itself couple different valleys, through its rapid variation near the nucleus. That coupling has the same symmetry as the one treated here and is left out. To first order, with valley overlaps also neglected, the shifts caused by $U$ are the eigenvalues of
$$W_{ij}=\int\varphi_i^*U\varphi_j\,d^3r .$$

On carbon the permutations make all diagonal elements equal, $W_{ii}=d$, and all off-diagonal elements equal, $W_{ij}=w$. A reflection exchanging $i$ and $j$ gives $W_{ij}=W_{ji}=W_{ij}^*$, so $w$ is real. Acting on $(1,1,1)$, each row gives $d+2w$. Acting on $(1,-1,0)$, the first row gives $d-w$, the second $-(d-w)$ and the third zero. Thus
$$\Delta E_{A_1}=d+2w,\qquad \Delta E_E=d-w,\qquad \Delta E_E-\Delta E_{A_1}=-3w .$$
The singlet is lowest if $w<0$. Symmetry does not fix this sign.

On silicon, rotate by $180^\circ$ about $x$. Then $\varphi_x\to\varphi_x$ and $\varphi_y\to-\varphi_y$, while $U$ is unchanged. So $W_{xy}=-W_{xy}=0$, and likewise for the other pairs. One threefold level remains, shifted by its own $d$.

Two limits show what governs $w$. Let $U$ be attractive with $\int U\,d^3r=-S$.

*Contact limit.* For $U=-S\,\delta(\mathbf r)$ on carbon, the three Bloch functions are equal at the nucleus, and
$$d=w=-S\,F(0)^2|\psi(0)|^2 .$$
The singlet moves by $3d$ and the doublet does not move. On silicon all elements vanish, because $\psi$ is zero there.

*Broad limit.* Suppose $U$ is smooth and wide compared with the unit cell but narrow compared with the envelope. The product $\psi_x^*\psi_y$ has wavevectors $\mathbf k_y-\mathbf k_x+\mathbf G$, none of which is zero. It averages out, so $w\to0$. The average of $|\psi|^2$ is 1, so $d\to-SF(0)^2$ on either site. Valley-orbit splitting therefore measures the part of the donor potential that varies within a cell.

Going beyond first order does not split $E$ or $T_2$. As long as the full orbital Hamiltonian keeps $T_d$, states that belong to one irreducible representation share one energy. Mixing with other bands moves the levels and may change their order.

## 7. Worked example

The computed band masses are $m_l=0.700$ and $m_t=0.204$ in units of the electron mass. The better sampling and higher cutoff mentioned in part 4 change them to 0.685 and 0.226, which would raise the binding energy found below by roughly 3 meV. The permittivity is a rough $\varepsilon=10$. The trial envelope is
$$F_z=\frac{1}{\sqrt{\pi a_t^2a_l}}\exp\!\left[-\sqrt{\frac{x^2+y^2}{a_t^2}+\frac{z^2}{a_l^2}}\right].$$
Scaling $x,y$ by $a_t$ and $z$ by $a_l$ turns it into the hydrogen 1s function, for which each squared momentum component averages to $1/3$. So $\langle p_x^2\rangle=\langle p_y^2\rangle=1/(3a_t^2)$ and $\langle p_z^2\rangle=1/(3a_l^2)$, and the kinetic energy is
$$T=\frac{1}{3m_ta_t^2}+\frac{1}{6m_la_l^2}.$$
For the attraction, let $\rho$ be the scaled radius and $u$ the cosine of the scaled polar angle. Then $r=\rho\sqrt{a_t^2(1-u^2)+a_l^2u^2}$ and $\langle1/\rho\rangle=1$, so for $a_l<a_t$
$$\left\langle\frac1r\right\rangle=\int_0^1\!\frac{du}{\sqrt{a_t^2-(a_t^2-a_l^2)u^2}}=\frac{\arcsin\sqrt{1-a_l^2/a_t^2}}{\sqrt{a_t^2-a_l^2}} .$$

Minimizing $T-\langle1/r\rangle/\varepsilon$ gives $a_t=2.05$ nm and $a_l=1.33$ nm. With $\hbar^2/m_e=76.2$ meV nm² the kinetic energy is
$$76.2\,(0.388+0.135)\approx40\ \text{meV}.$$
With $\langle1/r\rangle=0.555$ nm⁻¹ and $e^2/4\pi\varepsilon_0=1440$ meV nm, the attraction is $-144\times0.555\approx-80$ meV. The binding energy is 40 meV, and direct quadrature of the energy agrees. Because the method is variational, this is a lower bound on the binding energy of this effective-mass Hamiltonian.

For the central cell, take a Gaussian of width $b$ with a tetrahedral distortion, at displacement $(x,y,z)$ from the donor:
$$U=-\frac{S}{(2\pi)^{3/2}b^3}\,e^{-r^2/2b^2}\left(1+0.3\,\frac{xyz}{b^3}\right),\qquad S=0.020\ \text{eV nm}^3 .$$
The distortion integrates to zero. It ensures that $U$ has no symmetry beyond $T_d$. The values of $S$ and 0.3 are held fixed while $b$ changes. These are model values, not a description of a particular dopant.

For $b=0.03$ nm on carbon, $d=-1.25$ and $w=-1.11$ meV. Then
$$\Delta E_{A_1}=-1.25-2.22=-3.47\ \text{meV},\qquad \Delta E_E=-1.25+1.11=-0.14\ \text{meV}.$$
The singlet is lower by 3.3 meV. On silicon the same potential shifts all three states by $-0.64$ meV, with no splitting beyond rounding error.

For $b=0.10$ nm on carbon, integration on a fine uniform grid gives $w=+0.08$ meV and the order reverses: the doublet is lower by 0.25 meV. The 18-point quadrature behind the printed output is too coarse at this width and gives 0.05 and 0.15 meV instead. With the special-point sampling of part 4 and the same envelope, the fine grid gives 0.09 and 0.28 meV. With the envelope recomputed from the changed masses, the values are about 0.11 and 0.3 meV. The reversal remains. The positive sign means that the average of $\psi_x^*\psi_y$, weighted by the potential's profile, is now negative. The product is positive at the nucleus but averages to zero over the crystal, so it must be negative elsewhere. On silicon the level is still threefold, at $-1.00$ meV on the fine grid.

The narrow case is not yet the contact limit. There $F(0)^2=1/(\pi a_t^2a_l)=0.057$ nm⁻³, and $d=w=-20\times0.0571\times0.303\approx-0.35$ meV, several times smaller than the values found. The amplitude at the nucleus makes this estimate about ten times smaller still at a cutoff of 36 hartree, and about a hundred times smaller at 60 hartree. With the envelope held fixed, $d$ and $w$ at $b=0.03$ nm change by only a few per cent under the higher cutoff or the special-point sampling of part 4. The masses 0.685 and 0.226, however, raise $F(0)^2$ by about 20 per cent, and with them $d\approx-1.5$ and $w\approx-1.3$ meV. The weighted averages at $b=0.03$ nm thus exceed the value at the nucleus. A pseudo-amplitude so close to a nucleus is not the true electron amplitude, so neither number predicts a measured splitting. First order is also unreliable here. The peak depth is 0.56 of $\hbar^2/m_eb^2$, against 0.17 for the wider potential. For a free electron at zero energy, Gaussian wells of these depths have scattering lengths roughly 5.5 and 1.3 times the first-order values. The narrow-potential shifts therefore illustrate the symmetry pattern, not the true size of the splitting.

## 8. Strain, temperature and real donors

Strain can remove the equivalence of the valleys. Suppose it raises valley $z$ by $\Delta$ and leaves the other two, and all envelopes, unchanged. On silicon the triplet splits into a doublet at $d$ and a singlet at $d+\Delta$. On carbon $(\varphi_x-\varphi_y)/\sqrt2$ stays at $d-w$. The states $\varphi_z$ and $(\varphi_x+\varphi_y)/\sqrt2$ have energies $d+\Delta$ and $d+w$ and are coupled by $\sqrt2\,w$, so
$$E_\pm=d+\frac{\Delta+w}{2}\pm\sqrt{\left(\frac{\Delta-w}{2}\right)^2+2w^2}.$$
At $\Delta=0$ this returns $d+2w$ and $d-w$. A strain of $10^{-3}$ with a rough deformation potential of 10 eV gives $\Delta=10$ meV. With $w=-1.11$ meV the levels relative to $d$ are $-1.3$, $+1.1$ and $+10.2$ meV. The first gap falls from 3.3 to 2.4 meV, and the doublet is gone.

At 10 K the thermal energy is 0.86 meV. In the unstrained narrow-potential case on carbon, the population of the doublet relative to the singlet is $2e^{-3.33/0.86}\approx0.04$. On silicon the three orbitals are equally populated at any temperature while $T_d$ holds.

Spin-orbit coupling can also split $T_2$. A crude estimate multiplies a rough 10 meV by the envelope weight in the donor's cell, 0.0012, and gives 0.01 meV, far below the strain effect. The isolated-donor picture itself fails when donors overlap, at roughly $3\times10^{18}$ cm⁻³ by the Mott estimate, or in electric fields near 0.03 MV/cm, where a hydrogen-like estimate puts the donor level at the top of the lowered barrier. Tunnelling can empty the donor in somewhat weaker fields.

In real 3C-SiC, nitrogen on carbon is the standard shallow donor. Its binding energy is roughly 50 meV and its singlet lies roughly 8 meV below the doublet. The model's 40 meV is low, partly because its transverse mass is below the usual rough value of 0.25 and partly because a real central cell adds binding. Its 3.3 meV splitting reflects the chosen $S$ and $b$. Phosphorus on silicon is the case to which the $T_2$ result applies. Films grown on silicon wafers can carry residual strain of order $10^{-3}$. In (001) films the valleys are then no longer equivalent, with relative shifts of order 10 meV. In (111) films biaxial strain shifts all three valleys equally, although it still lowers the symmetry of the donor site. The remaining values are in the numerical output.

## Calculated quantities

```
3C-SiC, rough inputs: a = 0.436 nm, eps = 10.0
cutoff 12 Ha: C2' character about C +1.0000, X gap 2.78 eV
cutoff 18 Ha: C2' character about C +1.0000, X gap 2.83 eV
(X gap above = second minus first conduction band at X)
LDA conduction energy above X: Gamma 5.34 eV, L 4.22 eV
LDA gap, Gamma valence top to X: 0.82 eV
at 0.8 of Gamma-X: 447 meV above X
at 0.9 of Gamma-X: 107 meV above X
masses from bands: m_long 0.700, m_trans 0.204 m_e
envelope radii: a_trans 2.051 nm, a_long 1.326 nm
variational binding 39.92 meV; by quadrature 39.92 meV
conduction band 1: donor on C A1+E; donor on Si T2
conduction band 2: donor on C T2; donor on Si A1+E
z valley, C2: character about C +1.000, about Si +1.000
z valley, C2': character about C +1.000, about Si -1.000
z valley, S4: character about C +1.000, about Si -1.000
z valley, sigma_d: character about C +1.000, about Si +1.000
pseudo |psi|^2 / mean: at C 0.3031, at Si 1.0e-29
central cell: strength 0.020 eV nm^3, xyz term 0.3
width 0.03 nm: on C d -1.2533, w -1.1107 meV
  shifts on C: A1 -3.4746, E -0.1427 meV; E minus A1 3.3320 meV
  shift on Si: T2 -0.6383 meV, spread 1.9e-14 meV
  peak depth 47.03 eV; depth/(hbar^2/m_e width^2) 0.56
width 0.10 nm: on C d -0.9465, w 0.0496 meV
  shifts on C: A1 -0.8473, E -0.9960 meV; E minus A1 -0.1487 meV
  shift on Si: T2 -1.0293 meV, spread 9.6e-15 meV
  peak depth 1.27 eV; depth/(hbar^2/m_e width^2) 0.17
thermal energy: 0.86 meV at 10 K, 25.9 meV at 300 K
strain 1e-03, rough potential 10 eV: valley shift 10.0 meV
envelope weight in donor cell 0.00118
spin-orbit, rough 10 meV times that weight: 0.0118 meV
band mixing: binding/(second-first X band) 0.0141
k spread: (1/a_long)/(Gamma-X distance) 0.052
donor overlap: Mott estimate (0.25/a_mean)^3 = 2.8e+18 cm^-3
field scale binding/(e a_trans) = 0.195 MV/cm
```
